# Coverage bounds for jammed layers on a triangular lattice: a program that tests the result

```python
"""
Result under test: on the infinite triangular lattice every jammed layer with
nearest-neighbour exclusion has coverage theta with 1/7 <= theta <= 1/3, and
both ends are reached by periodic patterns.
Symbols: a site is an integer pair (x, y); its neighbours are at STEPS.
  n occupied sites among N sites; theta = n/N
  jammed: no two neighbours occupied, each empty site has an occupied neighbour
  B  bonds crossing the edge of an L x L rhombic window, B = 8L - 2
  m  mean number of occupied neighbours of an empty site
  u  fraction of sites that are empty and have no occupied neighbour
Window inequality: 1/7 - B/(7N) <= n/N <= 1/3 + B/(9N).
Imperfect jamming: theta >= (1 - u)/7.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

STEPS = [(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]
rng = np.random.default_rng(12345)


def jammed_size_counts(neighbour_lists):
    """Enumerate all occupations; return {n: number of jammed layers}."""
    size = len(neighbour_lists)
    occupations = np.arange(2**size, dtype=np.uint32)
    good = np.ones(2**size, dtype=bool)
    number = np.zeros(2**size, dtype=np.int8)
    for site, neighbours in enumerate(neighbour_lists):
        mask = np.uint32(sum(1 << k for k in set(neighbours)))
        occupied = (occupations & np.uint32(1 << site)) != 0
        touched = (occupations & mask) != 0
        good &= occupied != touched
        number += occupied
    values, counts = np.unique(number[good], return_counts=True)
    return {int(v): int(c) for v, c in zip(values, counts)}


def occupied_neighbours(layer):
    """Number of occupied neighbours of each site of a periodic layer."""
    return sum(np.roll(layer.astype(int), step, axis=(0, 1)) for step in STEPS)


def is_jammed(layer):
    return bool(np.all(layer != (occupied_neighbours(layer) > 0)))


# --- ring of six neighbours: at most three can be occupied together
ring_max = 0
for choice in itertools.product([0, 1], repeat=6):
    chosen = [s for s, c in zip(STEPS, choice) if c]
    if all((p[0] - q[0], p[1] - q[1]) not in STEPS
           for p in chosen for q in chosen):
        ring_max = max(ring_max, len(chosen))
assert ring_max == 3

# --- every jammed layer of a 21-site periodic cell, site label x + 17 y mod 21
cell_neighbours = [[(k + dx + 17 * dy) % 21 for dx, dy in STEPS]
                   for k in range(21)]
assert all(len(set(nb) - {k}) == 6 for k, nb in enumerate(cell_neighbours))
cell_counts = jammed_size_counts(cell_neighbours)
assert min(cell_counts) * 7 == 21 and max(cell_counts) * 3 == 21

# --- the two extremal patterns on a periodic 84 x 84 sheet
SIDE = 84
X, Y = np.meshgrid(np.arange(SIDE), np.arange(SIDE), indexing="ij")
dense = (X - Y) % 3 == 0
sparse = (X + 3 * Y) % 7 == 0
residues_dense = sorted((dx - dy) % 3 for dx, dy in STEPS)
residues_sparse = sorted((dx + 3 * dy) % 7 for dx, dy in STEPS)
for layer, expected, contacts in ((dense, 1 / 3, 3), (sparse, 1 / 7, 1)):
    assert is_jammed(layer)
    assert abs(layer.mean() - expected) < 1e-12
    assert np.all(occupied_neighbours(layer)[~layer] == contacts)

# --- crossing bonds counted one by one, and the window inequality
for L in range(1, 31):
    crossing = sum(not (0 <= x + dx < L and 0 <= y + dy < L)
                   for x in range(L) for y in range(L) for dx, dy in STEPS)
    assert crossing == 8 * L - 2
    for layer in (dense, sparse):
        for shift in range(7):
            n = int(layer[shift:shift + L, :L].sum())
            assert 7 * n >= L * L - crossing
            assert 9 * n <= 3 * L * L + crossing

# --- free-edged rhombic terraces, all jammed layers enumerated
terrace_extremes = {}
for L in (1, 2, 3, 4):
    lists = [[(x + dx) * L + y + dy for dx, dy in STEPS
              if 0 <= x + dx < L and 0 <= y + dy < L]
             for x in range(L) for y in range(L)]
    sizes = jammed_size_counts(lists)
    terrace_extremes[L] = (min(sizes), max(sizes))
    assert 7 * min(sizes) >= L * L
    assert 9 * max(sizes) <= 3 * L * L + 8 * L - 2

# --- removing adsorbates from the sparse pattern opens seven sites each
thinned = sparse.copy()
removed = np.argwhere(sparse)[::25]
thinned[removed[:, 0], removed[:, 1]] = False
open_fraction = np.mean(~thinned & (occupied_neighbours(thinned) == 0))
assert abs(open_fraction * SIDE**2 - 7 * len(removed)) < 1e-6
assert abs(thinned.mean() - (1 - open_fraction) / 7) < 1e-12

# --- random sequential adsorption with repeated attempts, then completion
site_neighbours = [[((x + dx) % SIDE) * SIDE + (y + dy) % SIDE
                    for dx, dy in STEPS]
                   for x in range(SIDE) for y in range(SIDE)]
SITES = SIDE * SIDE
RUNS = 16
check_times = (0.1, 1.0, 2.0, 4.0)
open_record = {t: [] for t in check_times}
random_coverages, random_contacts = [], []
for run in range(RUNS):
    filled = [False] * SITES
    available = [True] * SITES

    def attempt(site):
        if available[site]:
            filled[site] = True
            available[site] = False
            for k in site_neighbours[site]:
                available[k] = False

    done = 0
    for t in check_times:
        target = int(round(t * SITES))
        for site in rng.integers(0, SITES, target - done).tolist():
            attempt(site)
        done = target
        assert 7 * sum(filled) + sum(available) >= SITES
        open_record[t].append(sum(available) / SITES)
    for site in rng.permutation(SITES).tolist():
        attempt(site)
    layer = np.array(filled).reshape(SIDE, SIDE)
    assert is_jammed(layer)
    theta = layer.mean()
    m = occupied_neighbours(layer)[~layer].mean()
    assert abs(theta - m / (6 + m)) < 1e-12
    assert 1 / 7 < theta < 1 / 3
    random_coverages.append(theta)
    random_contacts.append(m)
for t in check_times:
    assert np.mean(open_record[t]) < np.exp(-t)
theta_random = np.mean(random_coverages)
theta_error = np.std(random_coverages, ddof=1) / np.sqrt(RUNS)

# --- worked example: site lattice of the CaF2 (111) face, rough inputs
cubic_nm = 0.546          # rough room-temperature lattice parameter
diameter_nm = 0.55        # rough size of a small metal-alkyl precursor
mass_u = 72.0             # rough precursor mass
temperature_K = 473.0
room_K = 293.0
pressure_Torr = 0.1
reaction_probability = 1e-3   # assumed, per arrival on an open site
pulse_s = 0.5
purge_s = 5.0
barrier_eV = 1.5          # assumed, for desorption or hopping
attempt_Hz = 1e13         # assumed
inactive = 0.03           # assumed fraction of sites that cannot react
expansion_per_K = 2e-5    # rough linear thermal expansion
terrace_nm = 100.0        # assumed terrace side

# In-plane fcc vectors of the (111) plane, from the cubic lattice itself
half = cubic_nm / 2
in_plane = [half * np.array(v) for v in itertools.product(range(-4, 5), repeat=3)
            if sum(v) == 0 and any(v)]  # sum 0 is even: a valid fcc vector
distances = np.sort([np.linalg.norm(v) for v in in_plane])
spacing_nm = distances[0]
second_nm = distances[6]
assert np.allclose(distances[:6], cubic_nm / np.sqrt(2))
assert np.allclose(distances[6:12], np.sqrt(3) * spacing_nm)
assert np.sum(distances < diameter_nm) == 6
v1 = half * np.array([1, -1, 0])
v2 = half * np.array([1, 0, -1])
assert abs(v1 @ v2 / (v1 @ v1) - 0.5) < 1e-12
site_area_nm2 = np.linalg.norm(np.cross(v1, v2))
assert abs(site_area_nm2 - np.sqrt(3) / 2 * spacing_nm**2) < 1e-12
site_density = 1 / site_area_nm2

# Arrival rate per area, checked against the Maxwell velocity average
kT = const.k * temperature_K
mass_kg = mass_u * const.atomic_mass
pressure_Pa = pressure_Torr * const.torr
flux = pressure_Pa / np.sqrt(2 * np.pi * mass_kg * kT)
thermal_speed = np.sqrt(kT / mass_kg)
mean_inward = quad(lambda w: w * np.exp(-w * w / 2) / np.sqrt(2 * np.pi),
                   0, 12)[0] * thermal_speed
assert abs(flux / (pressure_Pa / kT * mean_inward) - 1) < 1e-8
arrivals_per_site = flux * site_area_nm2 * 1e-18
attempts_per_site = arrivals_per_site * reaction_probability * pulse_s
unreached = np.exp(-attempts_per_site)

event_rate = attempt_Hz * np.exp(-barrier_eV * const.e / kT)
events_per_adsorbate = event_rate * purge_s
reopened = 7 * events_per_adsorbate / 3    # coverage is at most 1/3
u_total = inactive + unreached + reopened
lower_corrected = (1 - u_total) / 7
density_change = 1 - (1 + expansion_per_K * (temperature_K - room_K))**-2
terrace_L = int(terrace_nm / spacing_nm)
edge_gain = (8 * terrace_L - 2) / (9 * terrace_L**2)
assert 0 < u_total < 1

print("LATTICE RESULTS")
print("most occupied neighbours of an empty site:", ring_max)
print("21-site cell, {n: number of jammed layers}:", cell_counts)
print(f"21-site cell, lowest coverage:  {min(cell_counts)/21:.4f}")
print(f"21-site cell, highest coverage: {max(cell_counts)/21:.4f}")
print("steps, change of x-y mod 3: ", residues_dense)
print("steps, change of x+3y mod 7:", residues_sparse)
print(f"coverage of dense pattern:  {dense.mean():.4f}")
print(f"coverage of sparse pattern: {sparse.mean():.4f}")
print("free rhombus, {L: (least n, most n)}:", terrace_extremes)
print(f"random adsorption, sheet side {SIDE} sites, runs: {RUNS}")
print(f"random jammed coverage: {theta_random:.4f} +- {theta_error:.4f}")
print(f"random layer, mean m: {np.mean(random_contacts):.3f}")
for t in check_times:
    print(f"open fraction after {t} attempts per site: "
          f"{np.mean(open_record[t]):.4f}, bound {np.exp(-t):.4f}")
print("EXAMPLE: CaF2 (111) SITE LATTICE, ROUGH OR ASSUMED INPUTS")
print(f"cubic lattice parameter: {cubic_nm:.3f} nm")
print(f"site spacing a: {spacing_nm:.3f} nm")
print(f"second-neighbour distance: {second_nm:.3f} nm")
print(f"precursor diameter: {diameter_nm:.2f} nm")
print(f"overlap of a nearest pair: {diameter_nm - spacing_nm:.3f} nm")
print(f"clearance of a second pair: {second_nm - diameter_nm:.3f} nm")
print(f"area per site: {site_area_nm2:.4f} nm^2")
print(f"site density: {site_density:.2f} nm^-2")
print(f"lowest jammed density:  {site_density/7:.2f} nm^-2")
print(f"random jammed density:  {site_density*theta_random:.2f} nm^-2")
print(f"highest jammed density: {site_density/3:.2f} nm^-2")
print("NEGLECTED EFFECTS")
print(f"temperature: {temperature_K:.0f} K, room: {room_K:.0f} K")
print(f"pressure: {pressure_Torr} Torr, precursor mass: {mass_u:.0f} u")
print(f"reaction probability per arrival: {reaction_probability:.0e}")
print(f"pulse: {pulse_s} s, purge: {purge_s} s")
print(f"arrivals per site: {arrivals_per_site:.3g} s^-1")
print(f"reactive attempts per site in pulse: {attempts_per_site:.1f}")
print(f"unreached fraction, at most: {unreached:.1e}")
print(f"barrier: {barrier_eV} eV, attempt frequency: {attempt_Hz:.0e} Hz")
print(f"desorption or hop rate: {event_rate:.2e} s^-1")
print(f"events per adsorbate in purge: {events_per_adsorbate:.2e}")
print(f"reopened fraction, at most: {reopened:.4f}")
print(f"inactive fraction: {inactive:.3f}")
print(f"total u, at most: {u_total:.4f}")
print(f"corrected lower coverage: {lower_corrected:.4f}")
print(f"corrected lower density: {site_density*lower_corrected:.2f} nm^-2")
print(f"linear expansion coefficient: {expansion_per_K:.0e} K^-1")
print(f"site density loss by expansion: {100*density_change:.2f} %")
print(f"terrace side: {terrace_nm:.0f} nm, L = {terrace_L} sites")
print(f"edge slack in upper window bound, not a coverage gain: {edge_gain:.4f}")
print("every check passed")
```

Output:

```
LATTICE RESULTS
most occupied neighbours of an empty site: 3
21-site cell, {n: number of jammed layers}: {3: 7, 4: 126, 5: 42, 7: 3}
21-site cell, lowest coverage:  0.1429
21-site cell, highest coverage: 0.3333
steps, change of x-y mod 3:  [1, 1, 1, 2, 2, 2]
steps, change of x+3y mod 7: [1, 2, 3, 4, 5, 6]
coverage of dense pattern:  0.3333
coverage of sparse pattern: 0.1429
free rhombus, {L: (least n, most n)}: {1: (1, 1), 2: (1, 2), 3: (2, 4), 4: (4, 6)}
random adsorption, sheet side 84 sites, runs: 16
random jammed coverage: 0.2310 +- 0.0005
random layer, mean m: 1.802
open fraction after 0.1 attempts per site: 0.5358, bound 0.9048
open fraction after 1.0 attempts per site: 0.0364, bound 0.3679
open fraction after 2.0 attempts per site: 0.0088, bound 0.1353
open fraction after 4.0 attempts per site: 0.0011, bound 0.0183
EXAMPLE: CaF2 (111) SITE LATTICE, ROUGH OR ASSUMED INPUTS
cubic lattice parameter: 0.546 nm
site spacing a: 0.386 nm
second-neighbour distance: 0.669 nm
precursor diameter: 0.55 nm
overlap of a nearest pair: 0.164 nm
clearance of a second pair: 0.119 nm
area per site: 0.1291 nm^2
site density: 7.75 nm^-2
lowest jammed density:  1.11 nm^-2
random jammed density:  1.79 nm^-2
highest jammed density: 2.58 nm^-2
NEGLECTED EFFECTS
temperature: 473 K, room: 293 K
pressure: 0.1 Torr, precursor mass: 72 u
reaction probability per arrival: 1e-03
pulse: 0.5 s, purge: 5.0 s
arrivals per site: 2.46e+04 s^-1
reactive attempts per site in pulse: 12.3
unreached fraction, at most: 4.6e-06
barrier: 1.5 eV, attempt frequency: 1e+13 Hz
desorption or hop rate: 1.04e-03 s^-1
events per adsorbate in purge: 5.21e-03
reopened fraction, at most: 0.0121
inactive fraction: 0.030
total u, at most: 0.0422
corrected lower coverage: 0.1368
corrected lower density: 1.06 nm^-2
linear expansion coefficient: 2e-05 K^-1
site density loss by expansion: 0.72 %
terrace side: 100 nm, L = 259 sites
edge slack in upper window bound, not a coverage gain: 0.0034
every check passed
```
